# Heat Released When Silicon Reduces Tantalum Pentoxide: test program

```python
"""
Result under test: with enough silicon, one mole of Ta2O5 reacts as
    Ta2O5 + 13/2 Si -> 2 TaSi2 + 5/2 SiO2,   Delta H = -469.5 kJ,
from formation enthalpies -2046, -119, -911 kJ/mol (Ta2O5, TaSi2, SiO2).

Symbols: h = formation enthalpy (kJ/mol), n_si = mol Si supplied per mol
Ta2O5, nu = reaction coefficient (products positive), cp = mean heat
capacity and s = entropy (J/(mol K)), rho = density (g/cm3).
The independent road is a minimization of total enthalpy over all phase
amounts with the elements conserved; it is not told the reaction.
"""
from itertools import product
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog

# ---------- data ----------
phases = ["Ta", "Si", "O2", "Ta2O5", "TaSi2", "SiO2"]
composition = np.array([[1, 0, 0, 2, 1, 0],     # Ta atoms
                        [0, 1, 0, 0, 2, 1],     # Si atoms
                        [0, 0, 2, 5, 0, 2]])    # O atoms
h_given = {"Ta2O5": -2046.0, "TaSi2": -119.0, "SiO2": -911.0}


def minimum_enthalpy(n_si, h, silicide_allowed=True):
    """Reaction enthalpy (kJ) and phase amounts for 1 Ta2O5 + n_si Si."""
    cost = [h.get(p, 0.0) for p in phases]
    bounds = [(0, None)] * len(phases)
    if not silicide_allowed:
        bounds[phases.index("TaSi2")] = (0, 0)
    res = linprog(cost, A_eq=composition, b_eq=[2, n_si, 5],
                  bounds=bounds, method="highs")
    assert res.success
    return res.fun - h["Ta2O5"], dict(zip(phases, res.x))


# ---------- balance of the reaction ----------
columns = [phases.index(p) for p in ("Ta2O5", "Si", "TaSi2", "SiO2")]
null_space = sp.Matrix(composition[:, columns].tolist()).nullspace()
assert len(null_space) == 1
balance = null_space[0] / (-null_space[0][0])
nu = {"Ta2O5": -1.0, "Si": -6.5, "TaSi2": 2.0, "SiO2": 2.5}
assert np.allclose([float(x) for x in balance], list(nu.values()))

# ---------- Hess's law against enthalpy minimization ----------
dH = 2 * h_given["TaSi2"] + 2.5 * h_given["SiO2"] - h_given["Ta2O5"]
dH_min, amounts = minimum_enthalpy(20.0, h_given)
assert abs(dH - dH_min) < 1e-6
assert abs(amounts["TaSi2"] - 2) < 1e-7 and abs(amounts["SiO2"] - 2.5) < 1e-7
assert abs(20.0 - amounts["Si"] - 6.5) < 1e-7
assert abs(abs(dH) - 470) < 1.0

# ---------- oxygen transfer and silicide parts ----------
dH_oxygen = 2.5 * h_given["SiO2"] - h_given["Ta2O5"]
dH_silicide = 2 * h_given["TaSi2"]
dH_no_silicide, _ = minimum_enthalpy(20.0, h_given, silicide_allowed=False)
assert abs(dH_oxygen - dH_no_silicide) < 1e-6
assert abs(dH_silicide - (dH_min - dH_no_silicide)) < 1e-6

# ---------- heat as a function of silicon supply ----------
slope_1 = -dH_oxygen / 2.5
slope_2 = -dH_silicide / 4.0


def released_heat(n_si):
    return slope_1 * min(n_si, 2.5) + slope_2 * min(max(n_si - 2.5, 0), 4.0)


for supply in (0.5, 1.7, 2.5, 3.3, 5.0, 6.5, 9.0):
    assert abs(released_heat(supply)
               + minimum_enthalpy(supply, h_given)[0]) < 1e-6

# ---------- data errors: assumed allowances in kJ/mol ----------
allowance = {"Ta2O5": 5.0, "TaSi2": 10.0, "SiO2": 2.0}
worst_error = sum(abs(nu[p]) * allowance[p] for p in allowance)
deviations = []
for signs in product((-1, 1), repeat=3):
    shifted = {p: h_given[p] + sg * allowance[p]
               for p, sg in zip(allowance, signs)}
    deviations.append(abs(minimum_enthalpy(20.0, shifted)[0] - dH))
assert abs(max(deviations) - worst_error) < 1e-6

# ---------- Gibbs energy at the anneal temperature (rough data) ----------
T0, T = 298.15, 1000.0
s = {"Ta2O5": 143.0, "Si": 19.0, "TaSi2": 75.0, "SiO2": 42.0}
cp = {"Ta2O5": 160.0, "Si": 24.0, "TaSi2": 75.0, "SiO2": 62.0}
dS = sum(nu[p] * s[p] for p in nu)
dCp = sum(nu[p] * cp[p] for p in nu)
dH_T = dH + dCp * (T - T0) / 1000
dS_T = dS + dCp * np.log(T / T0)
dG_T = dH_T - T * dS_T / 1000


def entropy_change(temp):
    return sum(nu[p] * (s[p] + quad(lambda x: cp[p] / x, T0, temp)[0])
               for p in nu)


dG_integrated = (dH - T0 * dS / 1000
                 - quad(entropy_change, T0, T)[0] / 1000)
assert abs(dG_T - dG_integrated) < 1e-6
assert dG_T < 0 and abs(dG_T - dH) < 0.1 * abs(dH)

# ---------- film on a wafer (rough densities) ----------
mass_Ta, mass_Si, mass_O = 180.948, 28.085, 15.999
molar_mass = {"Ta2O5": 2 * mass_Ta + 5 * mass_O, "Si": mass_Si,
              "TaSi2": mass_Ta + 2 * mass_Si, "SiO2": mass_Si + 2 * mass_O}
rho = {"Ta2O5": 8.2, "Si": 2.33, "TaSi2": 9.1, "SiO2": 2.2}
volume = {p: molar_mass[p] / rho[p] for p in nu}          # cm3/mol
film_nm, wafer_mm = 10.0, 0.5
thickness = {p: abs(nu[p]) * volume[p] / volume["Ta2O5"] * film_nm for p in nu}
mass_in = sum(rho[p] * thickness[p] for p in nu if nu[p] < 0)
mass_out = sum(rho[p] * thickness[p] for p in nu if nu[p] > 0)
assert abs(mass_in - mass_out) < 1e-9 * mass_in

mol_per_m2 = film_nm * 1e-9 / (volume["Ta2O5"] * 1e-6)
heat_area = -dH * 1000 * mol_per_m2                      # J/m2
wafer_capacity = cp["Si"] * wafer_mm * 1e-3 / (volume["Si"] * 1e-6)
wafer_rise = heat_area / wafer_capacity
dV = sum(nu[p] * volume[p] for p in nu)                  # cm3
pV_work = const.bar * dV * 1e-6                          # J
interface_energy = 1.0                                   # J/m2, assumed
break_even_nm = film_nm * interface_energy / heat_area

# ---------- glassy oxides: excess enthalpies in kJ/mol ----------
glass_SiO2, glass_Ta2O5 = 9.0, 30.0     # rough; assumed allowance
shift_SiO2 = 2.5 * glass_SiO2
shift_Ta2O5 = -glass_Ta2O5
glassy = dict(h_given)
glassy["SiO2"] += glass_SiO2
glassy["Ta2O5"] += glass_Ta2O5
dH_glassy = dH + shift_SiO2 + shift_Ta2O5
assert abs(minimum_enthalpy(20.0, glassy)[0] - dH_glassy) < 1e-6

eV_per_unit = -dH * 1000 / const.N_A / const.e

# ---------- output ----------
for p in h_given:
    print(f"Formation enthalpy {p}: {h_given[p]:.0f} kJ/mol")
print(f"Minimization, 20 Si supplied: TaSi2 {amounts['TaSi2']:.2f} mol, "
      f"SiO2 {amounts['SiO2']:.2f} mol")
print(f"Si consumed per Ta2O5: {20 - amounts['Si']:.2f} mol")
print(f"Silicide term 2 h(TaSi2): {dH_silicide:.1f} kJ")
print(f"Silica term 5/2 h(SiO2): {2.5 * h_given['SiO2']:.1f} kJ")
print(f"Reaction enthalpy, Hess: {dH:.1f} kJ per mol Ta2O5")
print(f"Reaction enthalpy, minimization: {dH_min:.1f} kJ per mol Ta2O5")
print(f"Heat released per formula unit: {eV_per_unit:.2f} eV")
print(f"Oxygen-transfer part: {dH_oxygen:.1f} kJ")
print(f"Heat per Si, first 2.5 Si: {slope_1:.1f} kJ/mol")
print(f"Heat per Si, next 4 Si: {slope_2:.1f} kJ/mol")
for supply in (1.7, 2.5, 5.0, 6.5, 9.0):
    print(f"Heat released with {supply:.1f} Si: "
          f"{-minimum_enthalpy(supply, h_given)[0]:.1f} kJ")
for p in allowance:
    print(f"Assumed data error {p}: {allowance[p]:.0f} kJ/mol")
print(f"Worst-case error of reaction enthalpy: {worst_error:.0f} kJ")
for p in nu:
    print(f"Rough {p}: S {s[p]:.0f}, mean Cp {cp[p]:.0f} J/(mol K), "
          f"density {rho[p]:.2f} g/cm3")
print(f"Reference and anneal temperature: {T0:.2f} K, {T:.0f} K")
print(f"Entropy change at 298 K: {dS:.1f} J/K")
print(f"Heat-capacity change: {dCp:.1f} J/K")
print(f"Reaction enthalpy at 1000 K: {dH_T:.1f} kJ")
print(f"Entropy change at 1000 K: {dS_T:.1f} J/K")
print(f"Gibbs energy change at 1000 K: {dG_T:.1f} kJ")
print(f"Rough glass excess enthalpy SiO2: {glass_SiO2:.0f} kJ/mol")
print(f"Assumed glass excess enthalpy Ta2O5: {glass_Ta2O5:.0f} kJ/mol")
print(f"Shift from glassy SiO2: {shift_SiO2:+.1f} kJ")
print(f"Shift from glassy Ta2O5: {shift_Ta2O5:+.1f} kJ")
print(f"Reaction enthalpy, both oxides glassy: {dH_glassy:.1f} kJ")
print(f"Ta2O5 film: {film_nm:.0f} nm; wafer: {wafer_mm:.1f} mm")
print(f"Ta2O5 molar volume: {volume['Ta2O5']:.1f} cm3/mol")
print(f"Ta2O5 per area: {mol_per_m2:.3e} mol/m2")
print(f"Si layer consumed: {thickness['Si']:.1f} nm")
print(f"TaSi2 equivalent thickness: {thickness['TaSi2']:.1f} nm")
print(f"SiO2 equivalent thickness: {thickness['SiO2']:.1f} nm")
print(f"Heat per area: {heat_area:.1f} J/m2")
print(f"Wafer temperature rise: {wafer_rise:.3f} K")
print(f"Volume change: {dV:.1f} cm3 per mol Ta2O5")
print(f"Pressure-volume term at 1 bar: {pV_work:.2f} J")
print(f"Assumed extra interface energy: {interface_energy:.1f} J/m2")
print(f"Film thickness where it equals the heat: {break_even_nm:.2f} nm")
print("success")
```

Output:

```
Formation enthalpy Ta2O5: -2046 kJ/mol
Formation enthalpy TaSi2: -119 kJ/mol
Formation enthalpy SiO2: -911 kJ/mol
Minimization, 20 Si supplied: TaSi2 2.00 mol, SiO2 2.50 mol
Si consumed per Ta2O5: 6.50 mol
Silicide term 2 h(TaSi2): -238.0 kJ
Silica term 5/2 h(SiO2): -2277.5 kJ
Reaction enthalpy, Hess: -469.5 kJ per mol Ta2O5
Reaction enthalpy, minimization: -469.5 kJ per mol Ta2O5
Heat released per formula unit: 4.87 eV
Oxygen-transfer part: -231.5 kJ
Heat per Si, first 2.5 Si: 92.6 kJ/mol
Heat per Si, next 4 Si: 59.5 kJ/mol
Heat released with 1.7 Si: 157.4 kJ
Heat released with 2.5 Si: 231.5 kJ
Heat released with 5.0 Si: 380.2 kJ
Heat released with 6.5 Si: 469.5 kJ
Heat released with 9.0 Si: 469.5 kJ
Assumed data error Ta2O5: 5 kJ/mol
Assumed data error TaSi2: 10 kJ/mol
Assumed data error SiO2: 2 kJ/mol
Worst-case error of reaction enthalpy: 30 kJ
Rough Ta2O5: S 143, mean Cp 160 J/(mol K), density 8.20 g/cm3
Rough Si: S 19, mean Cp 24 J/(mol K), density 2.33 g/cm3
Rough TaSi2: S 75, mean Cp 75 J/(mol K), density 9.10 g/cm3
Rough SiO2: S 42, mean Cp 62 J/(mol K), density 2.20 g/cm3
Reference and anneal temperature: 298.15 K, 1000 K
Entropy change at 298 K: -11.5 J/K
Heat-capacity change: -11.0 J/K
Reaction enthalpy at 1000 K: -477.2 kJ
Entropy change at 1000 K: -24.8 J/K
Gibbs energy change at 1000 K: -452.4 kJ
Rough glass excess enthalpy SiO2: 9 kJ/mol
Assumed glass excess enthalpy Ta2O5: 30 kJ/mol
Shift from glassy SiO2: +22.5 kJ
Shift from glassy Ta2O5: -30.0 kJ
Reaction enthalpy, both oxides glassy: -477.0 kJ
Ta2O5 film: 10 nm; wafer: 0.5 mm
Ta2O5 molar volume: 53.9 cm3/mol
Ta2O5 per area: 1.856e-04 mol/m2
Si layer consumed: 14.5 nm
TaSi2 equivalent thickness: 9.7 nm
SiO2 equivalent thickness: 12.7 nm
Heat per area: 87.1 J/m2
Wafer temperature rise: 0.088 K
Volume change: -11.8 cm3 per mol Ta2O5
Pressure-volume term at 1 bar: -1.18 J
Assumed extra interface energy: 1.0 J/m2
Film thickness where it equals the heat: 0.11 nm
success
```
